# Silica's index and polarizability under elastic compression

## Problem

Silica glass insulates the metal layers of many chips. In yellow light its refractive index is \(n=1.458\), and its photoelastic constants are \(p_{11}=0.121\) and \(p_{12}=0.270\). The glass is compressed elastically and slowly, at constant temperature, so that its density \(\rho\) rises slightly.

(a) Find the slope \(n'=dn/d\ln\rho\) from the photoelastic constants.

(b) Find the slope that the Lorentz-Lorenz relation gives if each SiO\(_2\) unit keeps a fixed polarizability \(\alpha\).

(c) Keep the Lorentz local field but let \(\alpha\) depend on density. What value of \(d\ln\alpha/d\ln\rho\) reconciles the two slopes?

(d) Take a rough density of 2.20 g/cm³ and a molar mass of 60.083 g/mol. Find \(\alpha\), and its change when the density rises by 1.0 %.

Strain \(e_{ij}\) is positive in extension. The glass is isotropic before loading, absorption is neglected, and all results are of first order in strain. SI units are used, with \(\varepsilon_0\) kept.

## Hints

1. Photoelastic constants describe the change of \(B=1/n^2\), not of \(n\). In a strained glass \(B\) is a tensor. What does its trace depend on?

2. A small strain changes the volume by the fraction \(e_{xx}+e_{yy}+e_{zz}\). What does this do to \(\ln\rho\)?

3. A molecule responds to the field at its own position, which differs from the macroscopic field \(E\). Cut a small sphere around the molecule and treat the matter outside it as a continuum.

4. Differentiate the relation between \(n\) and \(N\alpha\), where \(N\) is the number of units per volume, before deciding whether \(\alpha\) is constant. Parts (b) and (c) then come from one equation.

## Solution

### (a) The slope from the photoelastic constants

For an isotropic solid the linear photoelastic law is

\[
\delta B_{ij}=p_{12}\,(\operatorname{tr}e)\,\delta_{ij}+(p_{11}-p_{12})\,e_{ij},
\qquad \operatorname{tr}e=e_{xx}+e_{yy}+e_{zz}.
\]

This is the general linear isotropic relation between two symmetric tensors. To confirm the meaning of the constants, let \(e_{xx}\) be the one nonzero strain. Then \(\delta B_{xx}=p_{11}e_{xx}\) and \(\delta B_{yy}=p_{12}e_{xx}\), as their definitions require.

The trace of the unit tensor is 3, so

\[
\operatorname{tr}\delta B=3p_{12}\operatorname{tr}e+(p_{11}-p_{12})\operatorname{tr}e
=(p_{11}+2p_{12})\operatorname{tr}e .
\]

For each principal direction \(i\), \(B_i=1/n_i^2\) gives \(\delta B_i=-2\,\delta n_i/n^3\), hence \(\delta n_i=-\tfrac12 n^3\,\delta B_i\). The average over the three principal directions is

\[
\delta\bar n=-\frac{n^3}{6}\operatorname{tr}\delta B
=-\frac{n^3}{6}(p_{11}+2p_{12})\operatorname{tr}e .
\]

The mass is fixed while the volume is multiplied by \(1+\operatorname{tr}e\). Therefore \(\delta\ln\rho=-\ln(1+\operatorname{tr}e)\simeq-\operatorname{tr}e\). The two minus signs cancel:

\[
n'=\frac{d\bar n}{d\ln\rho}=\frac{n^3(p_{11}+2p_{12})}{6}.
\]

With \(p_{11}+2p_{12}=0.121+0.540=0.661\),

\[
n'=\frac{1.458^3\times0.661}{6}=0.341 .
\]

To first order, the average index responds to the change of density and not to the change of shape. Under hydrostatic pressure the three principal indices stay equal, and the average is the index itself. Under other loads a single measured index can have a different slope, as the second variation shows.

### (b) The slope at fixed polarizability

**The local field.** Let \(P\) be the uniform polarization along \(z\). Cut out a sphere of radius \(R\), large compared with the molecular spacing but small compared with the wavelength, centred on one molecule. The outward normal of the remaining matter points into the cavity, along \(-\hat r\), so the cavity wall carries the bound charge density \(-P\cos\theta\). A wall element \(R^2d\Omega\) in direction \(\hat r\) produces at the centre a field along \(-\hat r\), with \(z\) component

\[
dE_z=\frac{(-P\cos\theta)(-\cos\theta)}{4\pi\varepsilon_0R^2}\,R^2d\Omega
=\frac{P\cos^2\theta}{4\pi\varepsilon_0}\,d\Omega .
\]

The integral of \(\cos^2\theta\) over all directions is \(4\pi/3\), so the wall contributes \(P/(3\varepsilon_0)\).

The molecules inside the sphere must be added back. A dipole \(p\) along \(z\), displaced by \((x,y,z)\) from the centre, gives there a \(z\) field proportional to \((3z^2-r^2)/r^5\). In a cubic arrangement the sums of \(x^2/r^5\), \(y^2/r^5\) and \(z^2/r^5\) are equal, so the sum of \(3z^2-r^2=2z^2-x^2-y^2\) over \(r^5\) vanishes. For a glass the same cancellation holds on average if the surroundings are statistically isotropic and all units carry the same dipole. That is an assumption about silica, whose units are bonded and not point-like. With it,

\[
E_{\rm loc}=E+\frac{gP}{\varepsilon_0},\qquad g=\frac13 .
\]

The factor can also be found without a cavity. In a long needle polarized along its axis, the charges at the ends are so far away that the macroscopic field they produce at the centre is negligible. The field of all the other dipoles is then the local correction itself. With lengths in units of the cubic lattice spacing, \(P\) equals the dipole moment per site, and

\[
g=\frac1{4\pi}\sum_{\mathbf r\ne0}\frac{3z^2-r^2}{r^5}.
\]

Adding the terms numerically for a needle of radius 5 and half-length 1000 gives \(g=0.33332\). The small deficit comes from the ends: the needle has 81 sites in its cross-section, and its two end charges lower \(g\) by \(2\times81/(4\pi\times1000^2)\), about \(10^{-5}\).

**From local field to index.** Each unit has dipole moment \(\alpha E_{\rm loc}\), so \(P=N\alpha(E+gP/\varepsilon_0)\). Write \(x=N\alpha/\varepsilon_0\) and \(\chi=P/(\varepsilon_0E)=n^2-1\). Division by \(\varepsilon_0E\) gives

\[
\chi=x(1+g\chi)\quad\Rightarrow\quad
\chi=\frac{x}{1-gx},\qquad x=\frac{\chi}{1+g\chi}.
\]

For \(g=1/3\) the last form is \(x/3=(n^2-1)/(n^2+2)\), the Lorentz-Lorenz relation.

**Differentiation.** At fixed \(g\),

\[
\frac{d\chi}{dx}=\frac{(1-gx)+gx}{(1-gx)^2}=\frac1{(1-gx)^2}.
\]

From \(x=\chi/(1+g\chi)\) one finds \(1-gx=1/(1+g\chi)\). Hence

\[
\frac{d\chi}{d\ln x}=x\,(1+g\chi)^2=\chi(1+g\chi).
\]

Since \(N\) is proportional to \(\rho\), \(d\ln x/d\ln\rho=1+L\), where \(L=d\ln\alpha/d\ln\rho\). Also \(d\chi=2n\,dn\). Therefore

\[
2n\,n'=\chi(1+g\chi)(1+L). \tag{1}
\]

Fixed polarizability means \(L=0\). For \(g=1/3\), \(1+g\chi=(n^2+2)/3\), and

\[
n'_{\rm LL}=\frac{(n^2-1)(n^2+2)}{6n}
=\frac{1.1258\times4.1258}{6\times1.458}=0.531 .
\]

In a dilute medium, \(n\to1\), this slope tends to \(n-1\): the index excess is then proportional to density. In silica the factor \((n^2+2)/3\) raises the slope, because denser packing also strengthens the field that the units exert on one another.

### (c) The density dependence of the polarizability

The photoelastic slope is smaller than the fixed-polarizability slope. Dividing equation (1) by the same equation with \(L=0\) gives \(1+L=n'/n'_{\rm LL}\), or

\[
L=\frac{n^4(p_{11}+2p_{12})}{(n^2-1)(n^2+2)}-1=0.643-1=-0.357 .
\]

Within the Lorentz model, the polarizability per unit falls by about 0.36 % for each 1 % rise in density. The number of units per volume rises by 1 %, so \(N\alpha\) still rises, by about 0.64 %, and the index increases.

If \(n\), \(p_{11}\) and \(p_{12}\) are each shifted by half a unit in their last digit, in all combinations of sign, \(L\) runs from \(-0.3585\) to \(-0.3553\). This covers the rounding of the data, not their full experimental uncertainty: the constants \(p_{11}=0.113\) and \(p_{12}=0.252\), reported for silica fibre, would give \(L\approx-0.40\). The choice of local field matters far more, as the first variation shows.

Here \(\alpha\) is an effective quantity: it absorbs every change of the electronic response that the assumed local field leaves out. One slope cannot tell which change in the bonds or electron states is responsible. Nor does a local derivative justify using \(\alpha\propto\rho^{-0.36}\) over a large density range.

### (d) Polarizability per unit

The number density follows from the mass density, the molar mass \(M\) and the Avogadro constant \(N_A\):

\[
N=\frac{\rho N_A}{M}=2.205\times10^{28}\ {\rm m^{-3}} .
\]

The Lorentz-Lorenz relation gives

\[
x=\frac{1.1258}{1+1.1258/3}=0.8186,
\qquad
\alpha=\frac{\varepsilon_0x}{N}=3.29\times10^{-40}\ {\rm C\,m^2/V}.
\]

As a polarizability volume, \(\alpha/(4\pi\varepsilon_0)=2.95\) Å³. The density is rough, so the last digit serves the arithmetic and not a precise material value. The relative slope \(L\) does not depend on that density.

For a density rise of 1.0 %, \(\delta\alpha/\alpha=-0.357\times0.010=-0.357\,\%\), and the polarizability volume falls by about 0.0105 Å³. The index rises by \(0.3414\times0.010=0.0034\). With fixed \(\alpha\) it would have risen by 0.0053.

## Variation 1: another local field

*How much of the answer to (c) survives if the Lorentz factor is not trusted?*

Keep \(g\) independent of density but leave its value open. Equation (1) gives

\[
L(g)=\frac{2n\,n'}{\chi(1+g\chi)}-1 .
\]

If each unit felt just the macroscopic field, \(g=0\), then

\[
L(0)=\frac{2\times1.458\times0.3414}{1.1258}-1=-0.116 .
\]

The inferred fall is about one third of the Lorentz value. Increasing \(g\) increases the denominator and makes \(L\) more negative. Hence \(\alpha\) falls on compression for every fixed \(g\ge0\), although the amount depends on \(g\).

A constant polarizability requires \(L(g)=0\), that is

\[
g=\frac1\chi\left(\frac{2n\,n'}{\chi}-1\right)=-0.103 .
\]

A negative factor would mean that the surrounding dipoles reduce the field at a unit below the macroscopic field, contrary to the cavity result.

The other way to keep \(\alpha\) constant is to let \(g\) vary with density. Differentiating \(\chi=x/(1-gx)\) with respect to \(g\) at fixed \(x\) gives \(x^2/(1-gx)^2=\chi^2\). With \(L=0\), equation (1) becomes

\[
2n\,n'=\chi(1+g\chi)+\chi^2\frac{dg}{d\ln\rho}.
\]

Starting from \(g=1/3\), the silica slope requires \(dg/d\ln\rho=-0.436\). For a 1 % density rise, \(g\) would fall by about 0.0044. A uniformly compressed cubic lattice of point dipoles with one site per cell does not do this. All its dipoles stay equal and parallel; if all distances shrink by one factor, each dipole field grows as the inverse cube of that factor, and so does \(P\), so their ratio is unchanged. On sites of lower symmetry the dipoles tilt by an amount that depends on \(N\alpha\), and the effective \(g\) does change. For fixed point polarizabilities on the oxygen sites of ideal cubic cristobalite, fitted to \(n=1.458\), the effective \(g\) is about 0.45 and \(dg/d\ln\rho\) about \(+0.1\), opposite in sign to what is needed. A falling \(g\) therefore points to something beyond these point-dipole lattices under uniform scaling, such as overlapping charge clouds or a rearrangement of the network. The index slope alone cannot separate such a change from a change of \(\alpha\).

## Variation 2: a stressed film on a wafer

*A silica film, 500 nm thick when unstressed, carries an in-plane stress \(\sigma=-200\) MPa, equal in both directions. Its top surface is free. What would light at normal incidence suggest about \(\alpha\)?*

Take the rough elastic constants \(Y=72\) GPa (Young's modulus) and \(\nu=0.17\) (Poisson's ratio). Digits beyond the second in the film results serve only to make the arithmetic easy to follow. The normal stress is zero, so Hooke's law gives

\[
e_\parallel=\frac{\sigma(1-\nu)}Y=-0.2306\,\%,\qquad
e_z=-\frac{2\nu\sigma}{Y}=+0.0944\,\% .
\]

The film is squeezed in its plane and becomes slightly thicker. Its density rises by

\[
\delta\ln\rho=-(2e_\parallel+e_z)=-\frac{2\sigma(1-2\nu)}Y=0.3667\,\% .
\]

The photoelastic law gives the two index changes:

\[
\delta n_\parallel=-\frac{n^3}{2}\left[(p_{11}+p_{12})e_\parallel+p_{12}e_z\right]=0.00100,
\]
\[
\delta n_z=-\frac{n^3}{2}\left[2p_{12}e_\parallel+p_{11}e_z\right]=0.00175 .
\]

Their average over three directions, \((2\delta n_\parallel+\delta n_z)/3=0.00125\), equals \(n'\,\delta\ln\rho\), as part (a) requires.

At normal incidence the electric field lies in the plane and senses \(n_\parallel\). If \(\delta n_\parallel/\delta\ln\rho\) were mistaken for the average slope, part (c) would give \(L=-0.485\) instead of \(-0.357\). The difference comes from the shape change of the film, not from an additional fall of \(\alpha\). The measured optical thickness must also be corrected for the geometric thickening:

\[
(n+\delta n_\parallel)(1+e_z)\times500\ {\rm nm}-n\times500\ {\rm nm}=1.19\ {\rm nm}.
\]

More than half of this change, \(n e_z\times500\) nm, is geometric.

### The model beside a real film

The stress is of a size found in deposited oxide films, and the elastic constants are rough values for dense silica. A deposited film may differ from bulk glass in density, bonding and water content, so its photoelastic constants should be measured if accuracy matters. The elastic slope should not be carried over to porous low-k films: there the density is lowered by removing material, not by straining it.

The assumption of constant temperature may fail in use. With a rough thermo-optic coefficient of \(10^{-5}\) K\(^{-1}\), warming by 100 K raises the index by 0.0010, about 80 % of the average stress-induced change. Thermal expansion does not explain this rise. For a free piece of glass with a rough linear expansion coefficient of \(0.55\times10^{-6}\) K\(^{-1}\), the lower density alone would change the index by \(-n'\times3\times0.55\times10^{-6}\times100=-0.00006\). In a film stretched by a silicon wafer this part is about three times as large, but it is still small and has the opposite sign to the rise. The temperature must therefore be held fixed, or its effect subtracted, before \(\alpha(\rho)\) is inferred.

Warming also changes the stress. A thick silicon wafer, with a rough expansion coefficient of \(2.6\times10^{-6}\) K\(^{-1}\), expands more than the film and adds a tension

\[
\frac{Y}{1-\nu}(2.6-0.55)\times10^{-6}\times100=18\ {\rm MPa},
\]

about 9 % of the assumed compression. The coefficient of silicon rises with temperature, and its mean over this interval, near \(2.9\times10^{-6}\) K\(^{-1}\), would give about 20 MPa. The nonlinearity of the index and density formulas themselves is much smaller. Using \(n_i=1/\sqrt{B_i}\) without expansion raises the average index change by about 0.14 % of itself, and the full logarithm of the volume ratio raises the density change by about 0.16 % of itself. In this example the two nearly cancel in the ratio, which changes by only 0.02 %. These estimates leave out the unknown second-order photoelastic constants and the change of the elastic constants with pressure, which can shift the density rise by 1 to 2 % of itself.

For a capacitor the optical slope is not enough. Silica's static dielectric constant is roughly 3.9, so its static susceptibility is 2.9, while the optical value is \(n^2-1=1.13\). The optical part is about 39 % of the total. Most of the remainder comes from displacements of the ions, whose response to compression is not contained in \(n'\). The slope found here therefore does not predict how the film's capacitance changes under stress.

Numbers in the example were calculated in double precision.
